# Second-Order Hyperfine Shifts and the Unequal Spacings of the Mn2+ Sextet: verification in Python

```python
"""Second-order hyperfine shifts in a field-swept EPR spectrum.

Result under test, for the line M=-1/2 -> +1/2 at nuclear projection m:
    B_m = B0 - a*m - a^2*(I(I+1) - m^2)/(2*B0)
S, I : electron and nuclear spin; M, m : their projections on the field
A    : isotropic hyperfine constant (an energy; the code stores A/h in MHz)
a    : A/(g muB), the hyperfine constant in field units (mT, signed)
B0   : h nu/(g muB), the resonance field without hyperfine coupling (mT)
Hamiltonian = g muB B Sz - gn muN B Iz + A S.I, no zero-field splitting.
Exact fields come from diagonalization and root finding.
"""
import numpy as np
from scipy.constants import h, physical_constants
from scipy.optimize import brentq

MU_B = physical_constants["Bohr magneton"][0]
MU_N = physical_constants["nuclear magneton"][0]
MHZ_PER_MT = 1e-3 / h * 1e-6


def spin_matrices(s):
    """Return Sz and S+ in the basis of ascending projection."""
    p = np.arange(-s, s + 0.5)
    raising = np.diag(np.sqrt(s * (s + 1) - p[:-1] * (p[:-1] + 1)), -1)
    return np.diag(p), raising


def product_operators(s, i):
    """Projections M and m of all product states, and the flip-flop matrix."""
    sz, sp = spin_matrices(s)
    iz, ip = spin_matrices(i)
    M = np.diag(np.kron(sz, np.eye(len(iz))))
    m = np.diag(np.kron(np.eye(len(sz)), iz))
    flip = 0.5 * (np.kron(sp, ip.T) + np.kron(sp.T, ip))
    return M, m, flip


# Second-order level energies: explicit sum over states against the formula
for s, i in ((0.5, 2.5), (2.5, 2.5), (1.5, 3.5)):
    M, m, flip = product_operators(s, i)
    for n in range(len(M)):
        coupled = np.nonzero(flip[:, n])[0]
        e2_sum = sum(flip[k, n]**2 / (M[n] - M[k]) for k in coupled)
        e2_formula = 0.5 * (M[n] * (i * (i + 1) - m[n]**2)
                            - m[n] * (s * (s + 1) - M[n]**2))
        assert abs(e2_sum - e2_formula) < 1e-11

# Model of Mn2+
S, I = 2.5, 2.5
g, A, gn = 2.0, -250.0, 1.4
gamma_e = g * MU_B * MHZ_PER_MT
gamma_n = gn * MU_N * MHZ_PER_MT
a = A / gamma_e
II = I * (I + 1)
M_all, m_all, FLIP = product_operators(S, I)
m_list = np.arange(-I, I + 0.5)
upper_M = np.arange(-S + 1, S + 0.5)


def block(B, total, hyperfine, nuclear):
    """Hamiltonian (MHz) in the block with M + m = total, M ascending."""
    idx = np.nonzero(np.abs(M_all + m_all - total) < 1e-9)[0]
    diagonal = (gamma_e * B * M_all - nuclear * B * m_all
                + hyperfine * M_all * m_all)[idx]
    H = np.diag(diagonal) + hyperfine * FLIP[np.ix_(idx, idx)]
    return H, M_all[idx]


def level(B, M, m, hyperfine, nuclear):
    """Energy of the level that becomes |M,m> at high field."""
    H, M_block = block(B, M + m, hyperfine, nuclear)
    return np.linalg.eigvalsh(H)[int(np.argmin(np.abs(M_block - M)))]


def exact_field(nu, M, m, hyperfine=A, nuclear=0.0):
    """Resonance field (mT) of the transition M-1 -> M at fixed m."""
    def mismatch(B):
        return (level(B, M, m, hyperfine, nuclear)
                - level(B, M - 1, m, hyperfine, nuclear) - nu)
    centre = nu / gamma_e
    return brentq(mismatch, 0.8 * centre, 1.2 * centre,
                  xtol=1e-11, rtol=1e-14)


# Relative intensities of the five electron transitions
_, S_plus = spin_matrices(S)
weights = np.diag(S_plus, -1)**2
assert abs(np.sum(weights * (2 * upper_M - 1))) < 1e-10

results = {}
for nu in (9500.0, 95000.0):
    B0 = nu / gamma_e
    # Each eigenstate must be dominated by the product state naming it
    purity = 1.0
    for total in np.arange(-S - I, S + I + 0.5):
        vectors = np.linalg.eigh(block(0.8 * B0, total, A, 0.0)[0])[1]
        purity = min(purity, np.min(np.diag(vectors)**2))
    assert purity > 0.8

    exact = np.array([exact_field(nu, 0.5, m) for m in m_list])
    second = B0 - a * m_list - a**2 * (II - m_list**2) / (2 * B0)
    third = second + 15 * m_list * a**3 / (4 * B0**2)

    # All five electron transitions for every m
    fields = np.array([[exact_field(nu, M, m) for m in m_list]
                       for M in upper_M])
    extra = np.outer(2 * upper_M - 1, m_list) * a**2 / (2 * B0)
    mean_fields = weights @ fields / weights.sum()

    # The sign of A leaves the set of all line positions unchanged;
    # the central lines are compared here
    reversed_A = np.array([exact_field(nu, 0.5, m, -A, gamma_n)
                           for m in m_list])
    with_nuclear = np.array([exact_field(nu, 0.5, m, A, gamma_n)
                             for m in m_list])
    assert np.max(np.abs(reversed_A[::-1] - with_nuclear)) < 1e-7

    # Nuclear Zeeman effect enters only through the energy denominators
    nuclear_change = np.max(np.abs(with_nuclear - exact))
    nuclear_estimate = (np.max(a**2 * (II - m_list**2) / (2 * B0))
                        * gamma_n / gamma_e)
    assert abs(nuclear_change / nuclear_estimate - 1) < 3 * abs(a) / B0

    gaps = np.diff(exact)
    gaps_second = abs(a) + np.arange(-2, 3) * a**2 / B0
    assert np.all(np.diff(gaps) > 0)
    assert np.allclose(np.diff(second), gaps_second, atol=1e-9)
    results[nu] = dict(
        B0=B0, exact=exact, second=second, gaps=gaps,
        gaps_second=gaps_second, purity=purity,
        err2=np.max(np.abs(exact - second)),
        err3=np.max(np.abs(exact - third)),
        err_all=np.max(np.abs(fields - (second - extra))),
        err_mean=np.max(np.abs(mean_fields - second)),
        err_centre=abs(exact.mean() - B0 + a**2 * II / (3 * B0)),
        spread=np.ptp(fields, axis=0), nuclear=nuclear_change)

# Order of the remainders: a field error of order n falls as B0^(1-n)
X, Wb = results[9500.0], results[95000.0]
ratio2 = X["err2"] / Wb["err2"]
ratio3 = X["err3"] / Wb["err3"]
assert 60 < ratio2 < 160
assert 500 < ratio3 < 2000
assert X["err_all"] / Wb["err_all"] > 40
assert X["err_mean"] / Wb["err_mean"] > 40
assert X["err_centre"] / Wb["err_centre"] > 40

print(f"Model: S = {S}, I = {I}, g = {g}, A/h = {A} MHz, gn = {gn}")
print(f"g muB/h = {gamma_e:.5f} MHz/mT; a = A/(g muB) = {a:.4f} mT")
print("Weights of the five electron transitions:", np.round(weights, 6))
for nu, r in results.items():
    B0 = r["B0"]
    print(f"--- {nu / 1000:.1f} GHz: B0 = {B0:.4f} mT, "
          f"a^2/B0 = {a**2 / B0:.4f} mT")
    for m, b2, bx in zip(m_list, r["second"], r["exact"]):
        print(f"m = {int(2 * m):+d}/2: B second order {b2:.4f}, "
              f"exact {bx:.4f} mT")
    for k in range(5):
        print(f"spacing {k + 1}: second order {r['gaps_second'][k]:.4f}, "
              f"exact {r['gaps'][k]:.4f} mT")
    centre = r["exact"].mean()
    print(f"centre minus B0: second order {-a**2 * II / (3 * B0):.4f}, "
          f"exact {centre - B0:.4f} mT")
    print(f"apparent g from centre = {g * B0 / centre:.5f}")
    print(f"outer separation/5 = {np.ptp(r['exact']) / 5:.4f} mT")
    print(f"third-order change of every spacing = "
          f"{-15 * abs(a)**3 / (4 * B0**2):.5f} mT")
    print(f"largest field error: second order {r['err2']:.2e}, "
          f"third order {r['err3']:.2e} mT")
    print(f"spread of five transitions: m=-5/2 {r['spread'][0]:.4f}, "
          f"m=-1/2 {r['spread'][2]:.4f} mT")
    print(f"largest nuclear Zeeman change = {r['nuclear']:.2e} mT")
print(f"error ratio 9.5/95 GHz: second order {ratio2:.1f}, "
      f"third order {ratio3:.0f}")
print("all assertions hold")
```

Running it gives:

```
Model: S = 2.5, I = 2.5, g = 2.0, A/h = -250.0 MHz, gn = 1.4
g muB/h = 27.99249 MHz/mT; a = A/(g muB) = -8.9310 mT
Weights of the five electron transitions: [5. 8. 9. 8. 5.]
--- 9.5 GHz: B0 = 339.3767 mT, a^2/B0 = 0.2350 mT
m = -5/2: B second order 316.7555, exact 316.8136 mT
m = -3/2: B second order 325.2165, exact 325.2604 mT
m = -1/2: B second order 333.9124, exact 333.9382 mT
m = +1/2: B second order 342.8434, exact 342.8469 mT
m = +3/2: B second order 352.0094, exact 351.9858 mT
m = +5/2: B second order 361.4104, exact 361.3537 mT
spacing 1: second order 8.4609, exact 8.4468 mT
spacing 2: second order 8.6959, exact 8.6778 mT
spacing 3: second order 8.9310, exact 8.9087 mT
spacing 4: second order 9.1660, exact 9.1389 mT
spacing 5: second order 9.4010, exact 9.3679 mT
centre minus B0: second order -0.6855, exact -0.6770 mT
apparent g from centre = 2.00400
outer separation/5 = 8.9080 mT
third-order change of every spacing = -0.02319 mT
largest field error: second order 5.81e-02, third order 1.51e-02 mT
spread of five transitions: m=-5/2 2.4735, m=-1/2 0.8907 mT
largest nuclear Zeeman change = 3.76e-04 mT
--- 95.0 GHz: B0 = 3393.7674 mT, a^2/B0 = 0.0235 mT
m = -5/2: B second order 3371.4106, exact 3371.4112 mT
m = -3/2: B second order 3380.2946, exact 3380.2949 mT
m = -1/2: B second order 3389.2021, exact 3389.2022 mT
m = +1/2: B second order 3398.1330, exact 3398.1329 mT
m = +3/2: B second order 3407.0875, exact 3407.0871 mT
m = +5/2: B second order 3416.0655, exact 3416.0649 mT
spacing 1: second order 8.8840, exact 8.8837 mT
spacing 2: second order 8.9075, exact 8.9072 mT
spacing 3: second order 8.9310, exact 8.9307 mT
spacing 4: second order 8.9545, exact 8.9542 mT
spacing 5: second order 8.9780, exact 8.9777 mT
centre minus B0: second order -0.0685, exact -0.0685 mT
apparent g from centre = 2.00004
outer separation/5 = 8.9307 mT
third-order change of every spacing = -0.00023 mT
largest field error: second order 5.81e-04, third order 1.48e-05 mT
spread of five transitions: m=-5/2 0.2363, m=-1/2 0.0512 mT
largest nuclear Zeeman change = 3.82e-05 mT
error ratio 9.5/95 GHz: second order 100.1, third order 1018
all assertions hold
```
